# Maxwell obstruction and the depth of internal oxidation: a numerical check

```python
"""Internal oxidation depth with impermeable spherical oxides.

Result under test: X/X0 = sqrt(kappa), kappa = (1-f)/(1+f/2).
f: oxide volume fraction; X, X0: depths with and without obstruction;
kappa: flux coefficient relative to the matrix, for the gradient of c;
c: dissolved oxygen per matrix volume; b: bound oxygen per zone volume.
The reference X0 has the same b, surface c, matrix diffusivity and time.
Example inputs are rough values in the regime of silver-cadmium contacts.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf, erfc, erfcx


def maxwell(f):
    return (1 - f) / (1 + f / 2)


def cubic_array_permeability(f, n=32, sub=8):
    """Finite-volume flux through one octant of a cubic cell with a sphere.

    Partly blocked faces carry their open area fraction. Conjugate
    gradients solve for c with c=0 and c=1 on opposite x faces.
    """
    radius = (3 * f / (4 * np.pi)) ** (1 / 3)
    h = 0.5 / n
    face = np.arange(n + 1) * h
    fine = (np.arange(n * sub) + 0.5) * h / sub
    outside = (face[:, None, None]**2 + fine[None, :, None]**2
               + fine[None, None, :]**2) > radius**2
    ax = outside.reshape(n + 1, n, sub, n, sub).mean(axis=(2, 4))
    ay = ax.transpose(1, 0, 2)
    az = ax.transpose(1, 2, 0)
    gx, gy, gz = ax[1:-1], ay[:, 1:-1], az[:, :, 1:-1]

    def apply(u):
        out = np.zeros_like(u)
        q = gx * (u[1:] - u[:-1])
        out[1:] += q
        out[:-1] -= q
        q = gy * (u[:, 1:] - u[:, :-1])
        out[:, 1:] += q
        out[:, :-1] -= q
        q = gz * (u[:, :, 1:] - u[:, :, :-1])
        out[:, :, 1:] += q
        out[:, :, :-1] -= q
        out[0] += 2 * ax[0] * u[0]
        out[-1] += 2 * ax[-1] * u[-1]
        return out

    diag = np.zeros((n, n, n))
    diag[1:] += gx
    diag[:-1] += gx
    diag[:, 1:] += gy
    diag[:, :-1] += gy
    diag[:, :, 1:] += gz
    diag[:, :, :-1] += gz
    diag[0] += 2 * ax[0]
    diag[-1] += 2 * ax[-1]
    inverse = np.where(diag > 0, 1 / np.where(diag > 0, diag, 1), 0)
    rhs = np.zeros_like(diag)
    rhs[-1] = 2 * ax[-1]
    u = np.zeros_like(diag)
    residual = rhs.copy()
    z = inverse * residual
    p = z.copy()
    rz = np.sum(residual * z)
    for _ in range(3000):
        ap = apply(p)
        step = rz / np.sum(p * ap)
        u += step * p
        residual -= step * ap
        if np.linalg.norm(residual) < 1e-8 * np.linalg.norm(rhs):
            break
        z = inverse * residual
        new_rz = np.sum(residual * z)
        p = z + new_rz / rz * p
        rz = new_rz
    else:
        raise RuntimeError("cell problem did not converge")
    return np.sum(2 * ax[-1] * (1 - u[-1])) / n


def front_coefficient(perm, capacity, c_over_b):
    """X/sqrt(t) from the full moving-front similarity solution."""
    gamma = brentq(lambda g: np.sqrt(np.pi) * g * np.exp(g*g) * erf(g)
                   - capacity * c_over_b, 1e-9, 2, xtol=1e-14)
    return 2 * gamma * np.sqrt(perm / capacity)


def simulated_depth(perm, capacity, c_over_b, time, cells=70):
    """Explicit diffusion with instant precipitation; cell width is 1."""
    total = np.zeros(cells)
    dt = 0.3
    steps = int(round(time / dt))
    flux = np.zeros(cells + 1)
    for _ in range(steps):
        c = np.maximum(total - 1, 0) / capacity
        flux[0] = 2 * perm * (c_over_b - c[0])
        flux[1:-1] = perm * (c[:-1] - c[1:])
        total += dt * (flux[:-1] - flux[1:])
    return np.sum(np.minimum(total, 1)), steps * dt


# Fields of one obstacle and of the equivalent homogeneous sphere.
r, th, a, R, k, fs, A, B = sp.symbols("r theta a R k f A B", positive=True)
outer = (r + B / r**2) * sp.cos(th)
laplacian = (sp.diff(r**2 * sp.diff(outer, r), r) / r**2
             + sp.diff(sp.sin(th) * sp.diff(outer, th), th)
             / (r**2 * sp.sin(th)))
assert sp.simplify(laplacian) == 0
radial = r + B / r**2
B_one = sp.solve(sp.diff(radial, r).subs(r, a), B)[0]
match = sp.solve([A * R - radial.subs(r, R),
                  k * A - sp.diff(radial, r).subs(r, R)], [A, B], dict=True)[0]
far_field = fs * R**3 * (B_one / a**3) - match[B]
k_symbolic = sp.solve(sp.together(far_field), k)[0]
assert sp.simplify(k_symbolic - maxwell(fs)) == 0

# Interface conductance K that leaves a uniform gradient undisturbed.
K, D = sp.symbols("K D", positive=True)
uniform = r * sp.cos(th)
surface_lap = sp.diff(sp.sin(th) * sp.diff(uniform, th), th) / (
    r**2 * sp.sin(th))
balance = sp.simplify((D * sp.diff(uniform, r) + K * surface_lap).subs(r, a)
                      / sp.cos(th))
K_cancel = sp.solve(balance, K)[0]
assert sp.simplify(K_cancel - D * a / 2) == 0

# Maxwell permeability against the resolved three-dimensional field.
f = 0.2
kappa = maxwell(f)
cubic_low = cubic_array_permeability(0.1)
cubic = cubic_array_permeability(f)
# Tolerance covers grid error and the small effect of lattice order.
assert abs(cubic_low - maxwell(0.1)) < 0.005
assert abs(cubic - kappa) < 0.005
ratio = np.sqrt(kappa)
tortuosity_only = 1 / (1 + f / 2)

# Moving-front law against direct time stepping at a larger c/b.
test_c = 0.1
sim_free, t_free = simulated_depth(1.0, 1.0, test_c, 12500)
sim_obs, t_obs = simulated_depth(kappa, 1 - f, test_c, 12500)
exact_free = front_coefficient(1.0, 1.0, test_c) * np.sqrt(t_free)
exact_obs = front_coefficient(kappa, 1 - f, test_c) * np.sqrt(t_obs)
# The front is located only to a fraction of one cell in about fifty.
assert abs(sim_free / exact_free - 1) < 0.015
assert abs(sim_obs / exact_obs - 1) < 0.015
assert abs(sim_obs / sim_free - ratio) < 0.015

# Worked example: rough round inputs; depths computed in cm, given in um.
D_O = 2e-5
D_B = 1e-9
x_O = 1e-4
V_metal = 10.0
V_oxide = 16.0
nu = 1
hours = 24.0
particle_um = 1.0
interface_nm = 0.5
time = hours * constants.hour
um_per_cm = constants.centi / constants.micro
c_s = x_O / V_metal
b = nu * f / V_oxide
X0 = np.sqrt(2 * D_O * c_s * time / b) * um_per_cm
X = np.sqrt(2 * kappa * D_O * c_s * time / b) * um_per_cm
full_X0 = front_coefficient(D_O, 1, c_s/b) * np.sqrt(time) * um_per_cm
full_X = front_coefficient(kappa*D_O, 1-f, c_s/b) * np.sqrt(time) * um_per_cm
assert abs(full_X0 / X0 - 1) < 1e-3
assert abs(full_X / X - 1) < 1e-3
recovery_hours = hours / kappa
recovered = (front_coefficient(kappa*D_O, 1-f, c_s/b)
             * np.sqrt(recovery_hours * constants.hour) * um_per_cm)
assert abs(recovered / full_X0 - 1) < 1e-3

# Alloy composition and swelling, with equal metal atomic volumes.
oxide_per_metal = f / (1 - f) * V_metal / V_oxide
x_B = oxide_per_metal / (1 + oxide_per_metal)
swelling = ((1 - x_B) * V_metal + x_B * V_oxide) / V_metal - 1


# Solute diffusion enriches the precipitate and raises its fraction.
def enrichment(u):
    return 1 / (np.sqrt(np.pi) * u * erfcx(u))


drive = D_O * c_s / (2 * b * D_B)
u_free = brentq(lambda u: u*u - drive / enrichment(u), 1, 4)
u_obs = brentq(lambda u: u*u - drive * maxwell(f * enrichment(u))
               / enrichment(u), 1, 4)
for u in (u_free, u_obs):
    depleted = quad(lambda s: erfc(s) / erfc(u), u, u + 8)[0]
    assert abs(u * enrichment(u) - (u + depleted)) < 1e-7
ratio_solute = u_obs / u_free

# Broad size range: add small oxide portions to an effective matrix.
portions = 4000
small = 1 - (1 - f)**(1 / portions)
differential = 1.0
for _ in range(portions):
    differential *= maxwell(small)
bruggeman = (1 - f)**1.5
assert abs(differential - bruggeman) < 1e-4
interface_ratio = particle_um * constants.micro / (
    2 * interface_nm * constants.nano)


def fall(depth_ratio):
    return 100 * (1 - depth_ratio)


print(f"Oxide volume fraction: {f:.3f} (dimensionless)")
print(f"Maxwell kappa: {kappa:.5f} (dimensionless)")
print(f"Cubic-array kappa, f=0.1: {cubic_low:.5f} (dimensionless)")
print(f"Maxwell kappa, f=0.1: {maxwell(0.1):.5f} (dimensionless)")
print(f"Cubic-array kappa, f=0.2: {cubic:.5f} (dimensionless)")
print(f"Depth ratio X/X0: {ratio:.5f} (dimensionless)")
print(f"Fall in depth: {fall(ratio):.2f} %")
print(f"Tortuosity-only factor: {tortuosity_only:.5f} (dimensionless)")
print(f"Wrong fall from that factor: {fall(np.sqrt(tortuosity_only)):.2f} %")
print(f"Time-stepping test, c_s/b: {test_c:.3f} (dimensionless)")
print(f"Time-stepping depth ratio: {sim_obs/sim_free:.4f} (dimensionless)")
print(f"Full-solution ratio there: {exact_obs/exact_free:.4f} (dimensionless)")
print(f"Oxygen diffusivity: {D_O:.2e} cm2/s")
print(f"Surface oxygen atom fraction: {x_O:.2e} (dimensionless)")
print(f"Matrix molar volume: {V_metal:.1f} cm3/mol")
print(f"Oxide molar volume: {V_oxide:.1f} cm3/mol")
print(f"Oxygen atoms per oxide unit: {nu:d} (dimensionless)")
print(f"Surface oxygen concentration: {c_s:.3e} mol/cm3")
print(f"Bound oxygen concentration: {b:.3e} mol/cm3")
print(f"Dissolved/bound ratio c_s/b: {c_s/b:.3e} (dimensionless)")
print(f"Oxidation time: {hours:.1f} h")
print(f"Oxidation time in seconds: {time:.0f} s")
print(f"Unobstructed depth: {X0:.1f} um")
print(f"Obstructed depth: {X:.1f} um")
print(f"Depth lost: {X0-X:.1f} um")
print(f"Time factor for equal depth: {1/kappa:.4f} (dimensionless)")
print(f"Total time to reach unobstructed depth: {recovery_hours:.1f} h")
print(f"Solute atom fraction in alloy: {x_B:.4f} (dimensionless)")
print(f"Swelling of oxidized zone: {100*swelling:.2f} %")
print(f"Transient change of obstructed depth: {100*(full_X/X-1):.4f} %")
print(f"Fall with transient storage: {fall(full_X/full_X0):.3f} %")
print(f"Solute diffusivity: {D_B:.2e} cm2/s")
print(f"u without obstruction: {u_free:.4f} (dimensionless)")
print(f"u with obstruction: {u_obs:.4f} (dimensionless)")
print(f"Enrichment, unobstructed: {enrichment(u_free):.4f} (dimensionless)")
print(f"Enrichment, obstructed: {enrichment(u_obs):.4f} (dimensionless)")
print(f"Enriched oxide fraction: {f*enrichment(u_obs):.4f} (dimensionless)")
print(f"Fall with solute diffusion: {fall(ratio_solute):.2f} %")
print(f"Bruggeman kappa: {bruggeman:.5f} (dimensionless)")
print(f"Fall with Bruggeman kappa: {fall(np.sqrt(bruggeman)):.2f} %")
print(f"Particle radius: {particle_um:.2f} um")
print(f"Particle radius/depth: {100*particle_um/X:.3f} %")
print(f"Interface width: {interface_nm:.2f} nm")
print(f"D_i/D cancelling obstruction: {interface_ratio:.0f} (dimensionless)")
print("checks complete")
```

It prints:

```
Oxide volume fraction: 0.200 (dimensionless)
Maxwell kappa: 0.72727 (dimensionless)
Cubic-array kappa, f=0.1: 0.85717 (dimensionless)
Maxwell kappa, f=0.1: 0.85714 (dimensionless)
Cubic-array kappa, f=0.2: 0.72673 (dimensionless)
Depth ratio X/X0: 0.85280 (dimensionless)
Fall in depth: 14.72 %
Tortuosity-only factor: 0.90909 (dimensionless)
Wrong fall from that factor: 4.65 %
Time-stepping test, c_s/b: 0.100 (dimensionless)
Time-stepping depth ratio: 0.8555 (dimensionless)
Full-solution ratio there: 0.8555 (dimensionless)
Oxygen diffusivity: 2.00e-05 cm2/s
Surface oxygen atom fraction: 1.00e-04 (dimensionless)
Matrix molar volume: 10.0 cm3/mol
Oxide molar volume: 16.0 cm3/mol
Oxygen atoms per oxide unit: 1 (dimensionless)
Surface oxygen concentration: 1.000e-05 mol/cm3
Bound oxygen concentration: 1.250e-02 mol/cm3
Dissolved/bound ratio c_s/b: 8.000e-04 (dimensionless)
Oxidation time: 24.0 h
Oxidation time in seconds: 86400 s
Unobstructed depth: 525.8 um
Obstructed depth: 448.4 um
Depth lost: 77.4 um
Time factor for equal depth: 1.3750 (dimensionless)
Total time to reach unobstructed depth: 33.0 h
Solute atom fraction in alloy: 0.1351 (dimensionless)
Swelling of oxidized zone: 8.11 %
Transient change of obstructed depth: -0.0107 %
Fall with transient storage: 14.717 %
Solute diffusivity: 1.00e-09 cm2/s
u without obstruction: 2.7479 (dimensionless)
u with obstruction: 2.2854 (dimensionless)
Enrichment, unobstructed: 1.0595 (dimensionless)
Enrichment, obstructed: 1.0828 (dimensionless)
Enriched oxide fraction: 0.2166 (dimensionless)
Fall with solute diffusion: 16.83 %
Bruggeman kappa: 0.71554 (dimensionless)
Fall with Bruggeman kappa: 15.41 %
Particle radius: 1.00 um
Particle radius/depth: 0.223 %
Interface width: 0.50 nm
D_i/D cancelling obstruction: 1000 (dimensionless)
checks complete
```
